# The Energy-Transfer Limit in an Elastic Collision, Applied to Directional Etching: a program that tests the result

```python
"""
Result under test: in an elastic, non-relativistic collision with a free target
at rest, the target receives T = gamma*E*cos(phi)^2 <= gamma*E, where
gamma = 4*m*M/(m+M)^2.
m, M: projectile and target mass; E: projectile energy; phi: recoil angle from
the incident direction; theta: centre-of-mass scattering angle; b: impact
parameter; Q: kinetic energy converted to internal energy.
Internal units: nm, fs, eV; masses are therefore in eV fs^2/nm^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

MASS_UNIT = const.atomic_mass * 1e12 / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
KB_EV = const.k / const.e

# Inputs: standard atomic weights in u, and round or rough example values
weights = {"He": 4.0026, "Ne": 20.180, "Ar": 39.95, "Xe": 131.29}
weight_ni, weight_o = 58.693, 15.999
energy = 100.0
temperature = 300.0
binding = 4.4
loss = 10.0
lattice_constant = 0.352
spacing = lattice_constant / np.sqrt(2)
row_length = 6

m = weights["Ar"] * MASS_UNIT
M = weight_ni * MASS_UNIT
mu = m * M / (m + M)
speed = np.sqrt(2 * energy / m)
energy_cm = 0.5 * mu * speed**2


def gamma(m1, m2):
    return 4 * m1 * m2 / (m1 + m2)**2


limit = gamma(m, M) * energy

# Symbolic solution of both conservation laws at a given recoil angle
ms, Ms, vs, c = sp.symbols("m M v c", positive=True)
V = sp.symbols("V")
final_v_squared = (vs - Ms * V * c / ms)**2 + (Ms * V / ms)**2 * (1 - c**2)
balance = sp.expand(ms * vs**2 - ms * final_v_squared - Ms * V**2)
recoils = [r for r in sp.solve(balance, V) if sp.simplify(r) != 0]
assert len(recoils) == 1
fraction = Ms * recoils[0]**2 / (ms * vs**2)
assert sp.simplify(fraction - 4 * ms * Ms * c**2 / (ms + Ms)**2) == 0

# ZBL universal screened Coulomb repulsion
AMPLITUDES = np.array([0.18175, 0.50986, 0.28022, 0.02817])
DECAYS = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def zbl(r, z1, z2):
    """Return potential energy and its radial derivative."""
    r = np.asarray(r, dtype=float)
    length = 0.8854 * BOHR / (z1**0.23 + z2**0.23)
    terms = AMPLITUDES * np.exp(-DECAYS * r[..., None] / length)
    screen = terms.sum(axis=-1)
    slope = -(terms * DECAYS).sum(axis=-1) / length
    strength = COULOMB * z1 * z2
    return strength * screen / r, strength * (slope / r - screen / r**2)


def trajectory(b):
    """Recoil energy and recoil angle from Newton's equations in the lab."""
    def rhs(t, y):
        separation = y[2:4] - y[0:2]
        r = np.linalg.norm(separation)
        push = -zbl(r, 18, 28)[1] * separation / r
        return np.concatenate((y[4:8], -push / m, push / M))
    start = [-1.0, b, 0, 0, speed, 0, 0, 0]
    sol = solve_ivp(rhs, (0, 160), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=1.0)
    assert sol.success
    recoil = sol.y[6:8, -1]
    return 0.5 * M * recoil @ recoil, np.arctan2(abs(recoil[1]), recoil[0])


def scattering_angle(b):
    """Centre-of-mass angle from the classical scattering integral."""
    def radial(r):
        return 1 - float(zbl(r, 18, 28)[0]) / energy_cm - (b / r)**2
    closest = brentq(radial, 1e-4, 10, xtol=1e-15, rtol=1e-14)

    def integrand(s):
        return 2 * s / np.sqrt(radial(closest / (1 - s * s)))
    integral = quad(integrand, 0, 1, epsabs=1e-9, epsrel=1e-9)[0]
    return np.pi - 2 * b / closest * integral, closest


collisions = []
for b in (0.0, 0.03, 0.08):
    transfer, phi = trajectory(b)
    theta, closest = scattering_angle(b)
    assert abs(transfer - limit * np.cos(phi)**2) < 1e-5 * energy
    assert abs(transfer - limit * np.sin(theta / 2)**2) < 1e-5 * energy
    assert abs(phi - (np.pi - theta) / 2) < 1e-5
    collisions.append((b, closest, theta, phi, transfer))


# Moving target: compare the maximum with a scan of outgoing directions
def moving_limit(v, u):
    centre = (m * v + M * u) / (m + M)
    g = v - u
    return mu * (np.linalg.norm(centre) * np.linalg.norm(g) + centre @ g)


incident = np.array([speed, 0.0])
angles = np.linspace(0, 2 * np.pi, 40001)
directions = np.column_stack((np.cos(angles), np.sin(angles)))
for factors in ((0, 0), (0.3, 0.2), (-0.2, 0.4), (0.1, -0.5)):
    u = speed * np.array(factors)
    centre = (m * incident + M * u) / (m + M)
    g = np.linalg.norm(incident - u)
    final_target = centre - m / (m + M) * g * directions
    gains = 0.5 * M * ((final_target**2).sum(axis=1) - u @ u)
    assert abs(gains.max() - moving_limit(incident, u)) < 1e-6 * energy

thermal_speed = np.sqrt(KB_EV * temperature / M)
gain_away = moving_limit(incident, np.array([thermal_speed, 0.0]))
gain_toward = moving_limit(incident, np.array([-thermal_speed, 0.0]))
assert gain_away > limit > gain_toward


# Head-on transfer obtained as a root of the conservation equations
def transfer_from_laws(m1, m2, e, q=0.0):
    v = np.sqrt(2 * e / m1)
    roots = np.roots([m2**2 / (2 * m1) + m2 / 2, -m2 * v, q])
    assert np.max(np.abs(np.imag(roots))) < 1e-12
    return 0.5 * m2 * np.max(np.real(roots))**2


def inelastic_limit(q):
    return limit * ((1 + np.sqrt(1 - q / energy_cm)) / 2)**2


for q in (-loss, 0.0, loss, 3 * loss):
    assert abs(transfer_from_laws(m, M, energy, q) - inelastic_limit(q)) < 1e-8
assert inelastic_limit(loss) < limit < inelastic_limit(-loss)


# Two successive collisions through a middle mass
def two_step(m1, middle, m2):
    first = transfer_from_laws(m1, middle, 1.0)
    return transfer_from_laws(middle, m2, first)


helium = weights["He"]
search = minimize_scalar(
    lambda logx: -two_step(helium, np.exp(logx), weight_ni),
    bounds=(np.log(0.5), np.log(500)), method="bounded",
    options={"xatol": 1e-9})
best_middle = np.exp(search.x)
assert abs(best_middle / np.sqrt(helium * weight_ni) - 1) < 1e-4
assert -search.fun > gamma(helium, weight_ni)
he_o_ni = two_step(helium, weight_o, weight_ni)
ar_o_ni = two_step(weights["Ar"], weight_o, weight_ni)
assert he_o_ni > gamma(helium, weight_ni)
assert ar_o_ni < gamma(weights["Ar"], weight_ni)


# Head-on collision with a row of atoms initially at equilibrium
def row_collision(count):
    masses = np.array([m] + [M] * count)
    v_eq, slope_eq = zbl(spacing, 28, 28)

    def rhs(t, y):
        x, v = y[:count + 1], y[count + 1:]
        gaps = np.diff(x)
        push = np.zeros(count)
        push[0] = -zbl(gaps[0], 18, 28)[1]
        if count > 1:
            push[1:] = np.maximum(0, slope_eq - zbl(gaps[1:], 28, 28)[1])
        force = np.zeros(count + 1)
        force[:-1] -= push
        force[1:] += push
        return np.concatenate((v, force / masses))

    x0 = np.concatenate(([-1.0], spacing * np.arange(count)))
    v0 = np.zeros(count + 1)
    v0[0] = speed
    sol = solve_ivp(rhs, (0, 250), np.concatenate((x0, v0)), method="DOP853",
                    rtol=1e-9, atol=1e-11, max_step=0.5)
    assert sol.success
    x, v = sol.y[:count + 1, -1], sol.y[count + 1:, -1]
    gaps = np.diff(x)
    potential = float(zbl(gaps[0], 18, 28)[0])
    for gap in gaps[1:]:
        if gap < spacing:
            potential += float(zbl(gap, 28, 28)[0] - v_eq
                               - slope_eq * (gap - spacing))
    total = 0.5 * np.sum(masses * v**2) + potential
    assert abs(total - energy) < 1e-4 * energy
    struck_peak = np.max(0.5 * M * sol.y[count + 2]**2)
    return energy - 0.5 * m * v[0]**2, struck_peak


single_loss, single_peak = row_collision(1)
assert abs(single_loss - limit) < 1e-5 * energy
row_loss, row_peak = row_collision(row_length)
assert row_peak < limit

print(f"Ar mass = {weights['Ar']:.3f} u; Ni mass = {weight_ni:.3f} u")
print(f"Ar+ energy = {energy:.1f} eV; speed = {speed*1e6:.0f} m/s")
print(f"Centre-of-mass collision energy = {energy_cm:.2f} eV")
print(f"Ar-Ni limiting fraction gamma = {gamma(m, M):.4f}")
print(f"Maximum transfer to Ni = {limit:.2f} eV")
print(f"Ar energy after head-on collision = {energy-limit:.2f} eV")
print(f"Ar final head-on velocity = {(m-M)/(m+M)*speed*1e6:.0f} m/s")
print(f"Ni head-on recoil velocity = {2*m/(m+M)*speed*1e6:.0f} m/s")
print("Trajectories: b nm, closest nm, theta deg, phi deg, T eV")
for b, closest, theta, phi, transfer in collisions:
    print(f"  {b:.3f}, {closest:.4f}, {np.degrees(theta):.2f}, "
          f"{np.degrees(phi):.2f}, {transfer:.2f}")
print(f"Rough Ni binding energy used = {binding:.1f} eV")
print("Projectile: mass u, gamma, max T eV, E needed for binding eV")
for name, weight in weights.items():
    g = gamma(weight, weight_ni)
    print(f"  {name}: {weight:.3f}, {g:.4f}, {g*energy:.2f}, {binding/g:.2f}")
electron_weight = const.m_e / const.atomic_mass
electron_gamma = gamma(electron_weight, weight_ni)
print(f"Electron-Ni gamma = {electron_gamma:.3e}")
print(f"Electron maximum transfer = {electron_gamma*energy*1e3:.3f} meV")
print(f"Oxygen mass = {weight_o:.3f} u")
print(f"He-O-Ni two-step fraction = {he_o_ni:.4f}")
print(f"Ar-O-Ni two-step fraction = {ar_o_ni:.4f}")
print(f"Best middle mass for He to Ni = {best_middle:.2f} u")
print(f"Best He-to-Ni two-step fraction = {-search.fun:.4f}")
print(f"Temperature = {temperature:.0f} K")
print(f"Ni thermal velocity component = {thermal_speed*1e6:.1f} m/s")
print(f"Max gain, Ni moving away from ion = {gain_away:.2f} eV")
print(f"Max gain, Ni moving toward ion = {gain_toward:.2f} eV")
print(f"Assumed inelastic loss Q = {loss:.1f} eV")
print(f"Maximum transfer with this loss = {inelastic_limit(loss):.2f} eV")
print(f"Maximum transfer if Q is released = {inelastic_limit(-loss):.2f} eV")
rest_energy = weights["Ar"] * const.atomic_mass * const.c**2 / const.e
print(f"Relativistic size E/(m c^2) = {energy/rest_energy:.2e}")
print(f"Rough Ni lattice constant = {lattice_constant:.3f} nm")
print(f"Ni row: {row_length} atoms, spacing {spacing:.4f} nm")
print(f"Energy lost by Ar to Ni row = {row_loss:.2f} eV")
print(f"Peak kinetic energy of first Ni in row = {row_peak:.2f} eV")
print("PASS")
```

It prints:

```
Ar mass = 39.950 u; Ni mass = 58.693 u
Ar+ energy = 100.0 eV; speed = 21978 m/s
Centre-of-mass collision energy = 59.50 eV
Ar-Ni limiting fraction gamma = 0.9639
Maximum transfer to Ni = 96.39 eV
Ar energy after head-on collision = 3.61 eV
Ar final head-on velocity = -4176 m/s
Ni head-on recoil velocity = 17802 m/s
Trajectories: b nm, closest nm, theta deg, phi deg, T eV
  0.000, 0.1126, 180.00, 0.00, 96.39
  0.030, 0.1145, 140.94, 19.53, 85.62
  0.080, 0.1268, 81.37, 49.31, 40.96
Rough Ni binding energy used = 4.4 eV
Projectile: mass u, gamma, max T eV, E needed for binding eV
  He: 4.003, 0.2391, 23.91, 18.41
  Ne: 20.180, 0.7616, 76.16, 5.78
  Ar: 39.950, 0.9639, 96.39, 4.56
  Xe: 131.290, 0.8540, 85.40, 5.15
Electron-Ni gamma = 3.739e-05
Electron maximum transfer = 3.739 meV
Oxygen mass = 15.999 u
He-O-Ni two-step fraction = 0.4311
Ar-O-Ni two-step fraction = 0.5499
Best middle mass for He to Ni = 15.33 u
Best He-to-Ni two-step fraction = 0.4313
Temperature = 300 K
Ni thermal velocity component = 206.2 m/s
Max gain, Ni moving away from ion = 96.80 eV
Max gain, Ni moving toward ion = 95.95 eV
Assumed inelastic loss Q = 10.0 eV
Maximum transfer with this loss = 88.10 eV
Maximum transfer if Q is released = 104.33 eV
Relativistic size E/(m c^2) = 2.69e-09
Rough Ni lattice constant = 0.352 nm
Ni row: 6 atoms, spacing 0.2489 nm
Energy lost by Ar to Ni row = 95.54 eV
Peak kinetic energy of first Ni in row = 82.03 eV
PASS
```
